# Why two-step ferroelectric switching can reverse the weak moment of BiFeO3

**Question.** An electric field reverses the polarization of BiFeO$_3$. Why can its weak magnetization reverse when the polarization turns in two steps, although it need not reverse when the polarization goes straight through zero?

**Answer.** The weak moment does not depend on the sign of the polarization. It depends on two other quantities: the sense in which the oxygen octahedra are tilted, and the direction of the antiferromagnetic order. If the polarization shrinks to zero and grows again with opposite sign, nothing turns the tilt. If the polarization rotates, it can take the tilt axis with it and leave the tilt reversed. The moment then reverses if the antiferromagnetic order keeps its direction.

## What fixes the weak moment

Let $\mathbf m_1$ and $\mathbf m_2$ be unit vectors along the moments of the two Fe sublattices, each Fe having its six nearest neighbours on the other sublattice. Define

$$\mathbf M=\frac{\mathbf m_1+\mathbf m_2}{2},\qquad \mathbf L=\frac{\mathbf m_1-\mathbf m_2}{2}.$$

$\mathbf L$ is the Néel vector, and $\mathbf M$ is the weak moment in units of the Fe moment. The state is taken as homogeneous, so the long-period spin cycloid of bulk BiFeO$_3$ must be suppressed.

The octahedra rotate by the axial vector $+\mathbf R$ around Fe sites of sublattice 1 and by $-\mathbf R$ around those of sublattice 2. The length $|\mathbf R|$ is the tilt angle in radians. A bond from site $i$ along the cubic unit vector $\mathbf n$ to site $j$ has the energy

$$S^2\left[J\,\mathbf m_i\cdot\mathbf m_j+\mathbf D\cdot(\mathbf m_i\times\mathbf m_j)\right],\qquad \mathbf D=2\lambda\,\mathbf n\times\mathbf u .$$

Here $J>0$ is the exchange and $S$ the spin. The second term is the Dzyaloshinskii–Moriya interaction, taken to leading order in the displacement $\mathbf u$ of the bridging oxygen from the bond centre, in lattice constants. Since half a bond has length $1/2$, a sideways displacement turns it by $2|\mathbf u|$; thus $\lambda$, taken as positive, is an energy per radian.

The tilt displaces the oxygen at $\mathbf n/2$ by $\pm\mathbf R\times\mathbf n/2$, so

$$\mathbf D=\pm\lambda\,\mathbf n\times(\mathbf R\times\mathbf n)=\pm\lambda\left[\mathbf R-\mathbf n(\mathbf n\cdot\mathbf R)\right].$$

Each Fe owns three bonds, along $+x$, $+y$ and $+z$. Their sum is $\pm\lambda(3\mathbf R-\mathbf R)=\pm2\lambda\mathbf R$. Starting from sublattice 2 instead of 1 changes the sign of $\mathbf D$, but also changes $\mathbf m_1\times\mathbf m_2$ into $\mathbf m_2\times\mathbf m_1$. The two signs cancel, and the energy per Fe is

$$E=S^2\left[3J\,\mathbf m_1\cdot\mathbf m_2+2\lambda\mathbf R\cdot(\mathbf m_1\times\mathbf m_2)\right].$$

The ferroelectric displacement $\mathbf w$ of the oxygens relative to Fe is the same on every bond. It gives $\mathbf D=2\lambda\,\mathbf n\times\mathbf w$ from either sublattice, while the cross product still changes sign. Its contributions therefore cancel.

Symmetry extends this conclusion beyond the bond model. Inversion about an Fe site reverses the polarization $\mathbf P$, but leaves the axial vectors $\mathbf R$, $\mathbf L$ and $\mathbf M$ unchanged. The homogeneous energy that couples them must therefore be even in $\mathbf P$.

## The canting formula

The definitions give

$$\mathbf m_1\times\mathbf m_2=(\mathbf M+\mathbf L)\times(\mathbf M-\mathbf L)=2\mathbf L\times\mathbf M .$$

Let each sublattice moment cant by $\eta$ from exact antiparallel order. Then $|\mathbf M|=\sin\eta$, $|\mathbf L|=\cos\eta$ and $\mathbf m_1\cdot\mathbf m_2=-\cos2\eta$. The interaction energy is lowest when $\mathbf m_1\times\mathbf m_2$ points along $-\mathbf R$, which puts $\mathbf L$ perpendicular to $\mathbf R$. Thus

$$\frac{E}{S^2}=-3J\cos2\eta-2\lambda|\mathbf R|\sin2\eta .$$

Setting the derivative, $6J\sin2\eta-4\lambda|\mathbf R|\cos2\eta$, to zero gives

$$\tan2\eta=\frac{2\lambda|\mathbf R|}{3J},\qquad \mathbf M=-\sin\eta\;\hat{\mathbf R}\times\hat{\mathbf L},$$

where hats mark unit vectors. The direction follows because $\hat{\mathbf L}\times(\hat{\mathbf R}\times\hat{\mathbf L})=\hat{\mathbf R}$, so this $\mathbf M$ makes $\mathbf L\times\mathbf M$ antiparallel to $\mathbf R$.

Reversing $\mathbf R$ alone reverses $\mathbf M$, and so does reversing $\mathbf L$ alone. Reversing both leaves $\mathbf M$ unchanged.

## Direct reversal leaves the tilt in place

Write $\mathbf r=\hat{\mathbf R}$, and let $\mathbf p$ be the polarization divided by its full magnitude. A minimal energy for the tilt direction is

$$V=K\sum_i r_i^4-C(\mathbf p\cdot\mathbf r)^2,\qquad K,C>0 .$$

The first term favours the cube diagonals. The second aligns the tilt axis with the polarization axis without preferring either sense along it.

For direct reversal, $\mathbf p=s[111]/\sqrt3$, with $s$ falling from $1$ to $-1$. Both terms of $V$ are minimal at $\mathbf r=[111]/\sqrt3$ for every $s$. The tilt feels no turning torque, and at $s=0$ the cubic term still holds it. With $\mathbf L$ also unchanged, $\mathbf M$ stays. This is a possible outcome, not a prohibition: a separate disturbance could still reverse $\mathbf L$ or $\mathbf R$.

## Two-step reversal can carry the tilt round

Now let $\mathbf p$ keep unit length and turn through

$$[111]\longrightarrow[\bar111]\longrightarrow[\bar1\bar1\bar1].$$

The turns are $\arccos(1/3)=70.5^\circ$ and $\arccos(-1/3)=109.5^\circ$, called the 71° and 109° steps below. They add to 180° because all three directions lie in one plane, with normal $\mathbf a=[01\bar1]/\sqrt2$.

If the coupling is strong enough for the tilt to follow the first step, the tilt then lies along $[\bar111]$. In the second step it has two ways of returning to the polarization axis, although a coupling barely strong enough for the first step can leave it short of that axis. It can go forward with $\mathbf p$ to $[\bar1\bar1\bar1]$, or back to $[111]$, which lies on the same axis. The forward route reverses the tilt; the backward route undoes the first step.

To find when the tilt goes forward, measure its angle $\theta$ from $[100]$ towards $[011]$, and let $\psi$ be the corresponding angle of $\mathbf p$. The tilt components are $\cos\theta$, $\sin\theta/\sqrt2$ and $\sin\theta/\sqrt2$. Hence

$$V=KA(\theta)-C\cos^2(\psi-\theta),\qquad A=\cos^4\theta+\tfrac12\sin^4\theta,$$

$$A'=\sin2\theta\,(\sin^2\theta-2\cos^2\theta)=-\tfrac12\sin2\theta-\tfrac34\sin4\theta .$$

With the lag $\delta=\psi-\theta$, equilibrium requires $C\sin2\delta=KA'$. A second derivative gives the condition for stability in the plane:

$$2C\cos2\delta+KA''>0 .$$

The tilt must also resist leaving the plane. Put $\mathbf r\to\cos\epsilon\,\mathbf r+\sin\epsilon\,\mathbf a$. To order $\epsilon^2$, the cubic sum changes by $B\epsilon^2$, where

$$B=-2\cos^4\theta-\sin^4\theta+3\sin^2\theta .$$

The coupling term changes by $C\cos^2\delta\,\epsilon^2$, so the second condition is $C\cos^2\delta+KB>0$.

Use $u=\cos2\theta$. Then

$$A'^2=\frac{(1-u^2)(1+3u)^2}{4},\quad A''=3-u-6u^2,\quad B=\frac{3-8u-3u^2}{4}.$$

At $C=2K$, equilibrium gives $\sin2\delta=A'/2$. On the branch that starts with zero lag, $\cos2\delta>0$, and

$$16\cos^22\delta-A''^2=16-4A'^2-A''^2=6(1-u^3)+27u^2(1-u^2)\ge0 .$$

Therefore $4\cos2\delta\ge|A''|$, which makes the in-plane stiffness non-negative. The same inequality bounds the other stiffness, divided by $K$:

$$2\cos^2\delta+B=1+\cos2\delta+B\ge1-\frac{A''}{4}+B=\frac{(1-u)(4-3u)}{4}\ge0 .$$

Both bounds reach zero at $u=1$, which on this path means $\mathbf p$ along $[\bar100]$. At fixed $K$ and $\theta$, a larger $C$ raises both stiffnesses, since

$$C\cos2\delta=\sqrt{C^2-K^2A'^2},\qquad C\cos^2\delta=\tfrac12\left(C+\sqrt{C^2-K^2A'^2}\right).$$

For $C>2K$ the branch is therefore stable all along the path. Differentiating the equilibrium condition gives

$$\frac{d\psi}{d\theta}=\frac{2C\cos2\delta+KA''}{2C\cos2\delta}>0,$$

so the tilt advances continuously with the polarization. At the cube diagonals $A'=0$ and the lag vanishes. The tilt thus ends at $[\bar1\bar1\bar1]$.

For $C<2K$, a tilt aligned with $\mathbf p$ along $[\bar100]$ is unstable, since there $A''=-4$ and $B=-2$. The tilt therefore cannot pass smoothly through this direction. It lags behind and may later jump forward or fall back, so this condition alone does not decide the endpoint.

## The Néel vector decides whether the moment reverses

If $\mathbf L$ starts along $\mathbf a$, it is perpendicular to the tilt at every point of the planar path. It need not move. The tilt turns by 180° around it, $\mathbf R$ becomes $-\mathbf R$, and $\mathbf M$ reverses.

For another initial direction, suppose that a strong easy-plane torque keeps $\mathbf L$ perpendicular to $\mathbf r$, and that its motion is overdamped with no preferred direction inside the plane. Then $\hat{\mathbf L}$ changes only as much as the constraint demands:

$$\dot{\hat{\mathbf L}}=-(\hat{\mathbf L}\cdot\dot{\mathbf r})\,\mathbf r=(\mathbf r\times\dot{\mathbf r})\times\hat{\mathbf L}.$$

The same angular velocity, $\mathbf r\times\dot{\mathbf r}$, also turns $\mathbf r$. One proper rotation therefore carries $\mathbf r$, $\hat{\mathbf L}$ and their cross product, hence $\mathbf M$.

If a path takes $\mathbf r$ to $-\mathbf r$, this rotation has an eigenvalue $-1$. Its determinant is $+1$, so in the perpendicular plane it acts as a reflection, with eigenvalues $+1$ and $-1$. In three dimensions it is a half-turn about some axis $\mathbf b$ perpendicular to the initial tilt. If $\mathbf L$ starts at angle $\phi$ from $\mathbf b$, then $\mathbf M$ makes an angle $90^\circ\pm\phi$ with $\mathbf b$, and

$$\frac{\mathbf M\cdot\mathbf M'}{M^2}=2\sin^2\phi-1=-\cos2\phi .$$

For the planar path $\mathbf b=\mathbf a$. The overlap is $-1$ at $\phi=0$, $-0.34$ at $35^\circ$ and $+1$ at $90^\circ$. In the last case $\mathbf L$ reverses with $\mathbf R$, and the moment is unchanged despite a complete two-step reversal.

The route matters too, as long as the easy plane has no preferred direction. Consider three 71° turns that reverse $x$, then $y$, then $z$, with the tilt following. Starting along $[01\bar1]$, $\mathbf L$ is unchanged in the first turn, goes to $[\bar110]$ in the second, and is unchanged in the third. The moment goes from $[2\bar1\bar1]$ to $[\bar1\bar12]$. The cosine between these directions is $-3/6$, so the moment turns by 120° instead of reversing.

## Numbers for a model film

Take a lattice constant of 0.396 nm, a tilt of 14°, $J=4.5$ meV, $S=5/2$ and an Fe moment of $5\,\mu_B$. Choose $\lambda=0.4$ meV/rad. Since 14° is 0.244 rad,

$$2\lambda|\mathbf R|=0.1955\ \text{meV},\qquad \tan2\eta=\frac{0.1955}{13.5}=0.0145,\qquad \eta=0.415^\circ .$$

The weak moment is $5\sin\eta=0.036\,\mu_B$ per Fe. Divided by the cell volume, this is 5.4 kA/m.

For $\mathbf L$ along $\mathbf a$, the initial moment points along $[2\bar1\bar1]$. Choose $K=40$ meV per cell, so smooth following requires $C>80$ meV. I integrated the overdamped tilt and Néel-vector equations with $\mathbf p$ changed slowly and the tilt started slightly out of the plane, then minimized the spin energy at each endpoint. The moments, in $\mu_B$ per Fe, are:

- initially: $(0.030,-0.015,-0.015)$;
- after direct reversal, $C=120$ meV: $(0.030,-0.015,-0.015)$;
- after two steps, $C=120$ meV: $(-0.030,0.015,0.015)$;
- after two steps, $C=24$ meV: $(0.030,-0.015,-0.015)$.

The last case shows that two steps are not sufficient. The coupling can pull with at most $C=24$ meV/rad. The largest cubic resistance, $K|A'|$, is 16.8 meV/rad in the first turn but 44.9 meV/rad in the second. The tilt completes the first turn by a jump, since $A''=-2$ at $[011]$ makes the aligned tilt unstable there for $C<K$. It fails to follow the second turn and returns to $[111]$.

## How this compares with a real film

The lattice constant, tilt and exchange are rough values for BiFeO$_3$. The constants $\lambda$, $K$ and $C$ are chosen, so the calculation establishes a mechanism and does not predict the path in a given film.

The most serious assumption is homogeneous magnetic order. For a cycloid of period roughly 62 nm, $q=2\pi/62=0.101$ nm$^{-1}$. Expanding the exchange energy for slow rotation gives a cost $\mathcal A q^2$ per Fe, with $\mathcal A=JS^2(0.396\ \text{nm})^2/2=2.2$ meV nm$^2$. A 180° magnetic wall in an anisotropy $K_s\sin^2\vartheta$ costs $4\sqrt{\mathcal A K_s}$, while the interaction that drives the cycloid gains $2\pi\mathcal A q$. Excluding such walls therefore needs $K_s>\pi^2\mathcal A q^2/4=0.056$ meV per Fe, which is assumed here. This suffices only if the direction of $\mathbf L$ inside the easy plane is also pinned firmly enough. An in-plane anisotropy $K_a$ along $\mathbf a$ suppresses small ripples when $\sqrt{K_a}+\sqrt{K_a+K_s}>2\sqrt{\mathcal A q^2}$. At $K_s=0.056$ meV the 0.01 meV used below meets this condition, and 0.002 meV does not. If $\mathbf L$ turns freely in that plane, a ripple of wave number $k$ that both tips it out of the plane and turns it within the plane lowers the energy unless $\mathcal A k^2+K_s>4\mathcal A q^2$. Homogeneous order then needs $K_s>4\mathcal A q^2=0.091$ meV per Fe. In either case the hard axis of this anisotropy must turn with the tilt, and the polarization must stay near the tilt axis. In the $C=24$ meV example the two axes become perpendicular during the second step. A wall that turns $\mathbf L$ through the polarization direction is then resisted only by the in-plane anisotropy, and 0.01 meV is too little to exclude it. Homogeneous order is therefore imposed in that example. Strain that fixes the hard axis along the film normal would not serve, because it would pull $\mathbf L$ away from $\mathbf a$. If a full cycloid survives, the average of this weak moment is zero.

Temperature is less damaging. Mean-field theory for spin 5/2, with a rough Néel temperature of 640 K, leaves 91% of the sublattice moment at 300 K. (The mean-field Néel temperature of $J=4.5$ meV itself is 914 K, which would leave about 96%; the observed scale is used instead.) The canting angle is unchanged because both spin energies scale alike, so the weak moment falls to $0.033\,\mu_B$. Letting the tilt length vary, with an added energy $W(|\mathbf r|^2-1)^2$ and $W=300$ meV, changes that length by 4% along the path and leaves the endpoint reversed.

An in-plane anisotropy whose value at 300 K is 0.01 meV per Fe, chosen to hold $\mathbf L$ near $\mathbf a$, gives a uniform barrier of about 6000 $k_BT$ in a 100 nm cube. Local reversal could cost less.

Finally, the field does not select this path by itself. Take a polarization of roughly 90 µC/cm$^2$ and a field of 0.3 MV/cm along $-z$, about one fifth of a rough breakdown field of 1.5 MV/cm. Between its endpoints the first step changes only $P_x$, so it receives no net work; midway, at fixed polarization length, the field opposes it by up to 1.4 meV per cell. The second changes $P_z$ by $2\times90/\sqrt3=104$ µC/cm$^2$ and receives 12 meV per cell. On this planar path the cubic tilt barrier alone is $K(1-1/3)=27$ meV per cell, so uniform rotation along it is not shown to be driven by this field. Replacing the 109° turn by two 71° turns lowers the cubic barrier to $K(1/2-1/3)=6.7$ meV, and gives the three-turn route. That route turns the moment by 120° when the easy plane has no preferred direction. With the 0.01 meV anisotropy along $\mathbf a$ and a slow turn, $\mathbf L$ returns to $\mathbf a$ and the moment reverses on this route too; whether the order stays homogeneous along it is not examined here. In a film, elastic forces and moving domain walls would have to select a rotation route, and the moment would reverse where the tilt follows and $\mathbf L$ ends in its initial direction.
